\section{Inferring waveguide parameters from black solitons}

A dark pulse that keeps its shape ties its width to the power of the surrounding light. The phase gained by that light supplies a second relation. Together they determine the dispersion and the nonlinearity of a waveguide. This appendix derives both relations, inverts them for one set of readings, and carries the reading errors through to the parameters.

\subsection{Model, conventions and readings}

The system is a model silicon nitride waveguide of length $L=25$ cm, carrying light of vacuum wavelength $\lambda=850$ nm. The field is proportional to $A(z,T)\exp[i(\beta_0z-\omega_0t)]$, where $|A|^2$ is the power in watts and $T=t-\beta_1z$ is time in the frame moving at the group velocity. The premises are a single guided mode, no loss, an instantaneous Kerr response, and dispersion of second order. The envelope then obeys
\begin{equation}
 i\frac{\partial A}{\partial z}-\frac{\beta_2}{2}\frac{\partial^2A}{\partial T^2}+\gamma|A|^2A=0 .
 \label{eq:nls}
\end{equation}
Here $\beta_2$ is the second derivative of the propagation constant with respect to angular frequency, and $\gamma$ is real and positive. Dispersion is called normal for $\beta_2>0$ and anomalous for $\beta_2<0$.

A dip of power is cut into a background that is uniform over the time window of interest. At each of five background powers, the dip width is adjusted until the profiles at entry and exit agree. Three quantities are then recorded:
\begin{itemize}
\item the background power $P_j$, as read by a meter whose scale has been converted to power inside the guide;
\item the phase $\varphi_j$ of the background at the exit, far from the dip, relative to a reference branch split off from the same part of the background before entry;
\item the full width $W_j$ of the dip at half its depth, with the detector response removed.
\end{itemize}
The phase is followed continuously as the power is raised, so that no multiple of $2\pi$ is lost between readings. The reference branch is linear and adds an unknown constant $\varphi_0$, the same for all readings. The values below were made for this exercise and are rounded as data are.

\begin{center}
\begin{tabular}{cccc}
\hline
$j$ & $P_j$ (W) & $\varphi_j$ (rad) & $W_j$ (fs)\\
\hline
1 & 4 & 2.94 & 298\\
2 & 6 & 4.11 & 239\\
3 & 8 & 5.38 & 207\\
4 & 10 & 6.71 & 189\\
5 & 12 & 7.88 & 169\\
\hline
\end{tabular}
\end{center}

The phase readings have standard error $\sigma_\varphi=0.05$ rad and the widths $\sigma_W=3$ fs. These errors are independent and have zero mean. The true power is $sP_j$, with one unknown scale factor $s=1$ and relative standard error $\varepsilon_s=5\%$ for the whole set. Errors of $L$ and of the ratios between powers are set to zero. At the centre of each dip the remaining power is at most a fraction $m=1\%$ of the background. The task is to find $\gamma$ and $\beta_2$, including the sign of $\beta_2$, with their errors.

\subsection{The two fundamental solitons}

A pulse of fixed shape is sought in the form $A=f(T)\exp(i\kappa z)$ with real $f$. Equation~\eqref{eq:nls} becomes $\beta_2f''=2\gamma f^3-2\kappa f$. Multiplication by $f'$ and one integration give
\begin{equation}
 \frac{\beta_2}{2}f'^2=\frac{\gamma}{2}f^4-\kappa f^2+C .
 \label{eq:first}
\end{equation}
The conditions far from the pulse fix the constant $C$.

\paragraph{Bright pulse.} Let $f$ and $f'$ vanish as $|T|\to\infty$, so that $C=0$. At the peak $f'=0$ and $f^2=P_0$, which requires $\kappa=\gamma P_0/2$. Equation~\eqref{eq:first} then reads
\begin{equation}
 \beta_2f'^2=-\gamma f^2\,(P_0-f^2).
\end{equation}
The right-hand side is negative on the flanks, where $0<f^2<P_0$, so $\beta_2$ must be negative. The trial $f=\sqrt{P_0}\,\mathrm{sech}(T/T_0)$ has $f'^2=f^2(P_0-f^2)/(P_0T_0^2)$. It solves the equation if $P_0=|\beta_2|/(\gamma T_0^2)$. Hence
\begin{equation}
 A=\sqrt{P_0}\,\mathrm{sech}\!\left(\frac{T}{T_0}\right)e^{i\gamma P_0z/2},
 \qquad P_0=\frac{|\beta_2|}{\gamma T_0^2},\quad \beta_2<0 .
 \label{eq:bright}
\end{equation}
Since the integral of $\mathrm{sech}^2x$ over all $x$ is 2, the pulse energy is
\begin{equation}
 E=2P_0T_0=\frac{2|\beta_2|}{\gamma T_0}.
 \label{eq:energy}
\end{equation}

\paragraph{Black pulse.} Now let $f^2\to P_0$ as $|T|\to\infty$, with $f'$ and $f''$ vanishing there. The second-order equation gives $\kappa=\gamma P_0$, and Eq.~\eqref{eq:first} gives $C=\gamma P_0^2/2$. The right-hand side is then a perfect square,
\begin{equation}
 \beta_2f'^2=\gamma\,(P_0-f^2)^2 ,
\end{equation}
so a profile that is not constant requires $\beta_2>0$. The trial $f=\sqrt{P_0}\tanh(T/T_0)$ has $f'=(P_0-f^2)/(\sqrt{P_0}\,T_0)$, and it solves the equation if $P_0=\beta_2/(\gamma T_0^2)$. Hence
\begin{equation}
 A=\sqrt{P_0}\tanh\!\left(\frac{T}{T_0}\right)e^{i\gamma P_0z},
 \qquad P_0=\frac{\beta_2}{\gamma T_0^2},\quad \beta_2>0 .
 \label{eq:black}
\end{equation}
The amplitude changes sign at $T=0$, so the phase jumps by $\pi$ where the power is zero. The power missing from the background is $P_0\,\mathrm{sech}^2(T/T_0)$, and its time integral is again $2P_0T_0$.

For equal $\gamma$, $|\beta_2|$ and $T_0$, the bright peak and the dark background therefore have the same power, but the phase of the dark pulse grows twice as fast. With the dispersion length $L_D=T_0^2/|\beta_2|$, the dark pulse gains the phase $\gamma P_0L=L/L_D$: one radian per dispersion length.

\subsection{From the solitons to the readings}

The dip has half its depth where $\mathrm{sech}^2(T/T_0)=1/2$. Its full width is therefore
\begin{equation}
 W=wT_0,\qquad w=2\,\mathrm{arcosh}\sqrt2=1.763.
\end{equation}
Inserting the true power $sP_j$ into Eq.~\eqref{eq:black} gives the two model relations
\begin{equation}
 \varphi_j=\varphi_0+bP_j,\qquad W_j=\frac{wr}{\sqrt{P_j}},
 \label{eq:lines}
\end{equation}
with the combinations
\begin{equation}
 b=s\gamma L,\qquad r=\sqrt{\frac{\beta_2}{s\gamma}} .
 \label{eq:br}
\end{equation}
The readings fix $b$ and $r$, and Eq.~\eqref{eq:br} is inverted by
\begin{equation}
 \gamma=\frac{b}{sL},\qquad \beta_2=\frac{br^2}{L}.
 \label{eq:invert}
\end{equation}
The scale factor has dropped out of $\beta_2$. The dispersion thus follows from phases, times and a length, whereas the nonlinearity needs an absolute power.

\subsection{Estimates}

Both relations in Eq.~\eqref{eq:lines} are linear in their unknowns, and within each set the readings have equal errors. Least squares therefore uses unweighted sums of squared residuals. With the mean power $\bar P$ and
\begin{equation}
 S=\sum_j(P_j-\bar P)^2,\qquad Q=\sum_j\frac1{P_j},
\end{equation}
setting the derivatives of these sums to zero yields
\begin{equation}
 b=\frac1S\sum_j(P_j-\bar P)\varphi_j,\qquad
 r=\frac{1}{wQ}\sum_j\frac{W_j}{\sqrt{P_j}} .
 \label{eq:fit}
\end{equation}
The readings give $b=0.624$ rad/W, an offset $\varphi_0=0.412$ rad, and $r^2=0.112$ ps$^2$\,W. With $s=1$, Eq.~\eqref{eq:invert} gives
\begin{equation}
 \gamma=2.50\ \mathrm{W^{-1}\,m^{-1}},\qquad
 \beta_2=+0.280\ \mathrm{ps^2/m}.
\end{equation}
The positive sign follows from the shape: for $\gamma>0$, a stationary black dip requires normal dispersion.

The scatter can be compared with the stated errors. For a correct linear model with independent errors, the sum of squared residuals divided by the variance has as expectation the number of readings minus the number of fitted constants. The phases give 2.99 against an expectation of 3, and the widths give 2.47 against 4. Neither sum exceeds its expectation, so the scatter supplies no reason to enlarge $\sigma_\varphi$ or $\sigma_W$.

Dispersion may also be expressed through $D=d\beta_1/d\lambda$. Since $\omega=2\pi c/\lambda$, the chain rule gives $D=-2\pi c\beta_2/\lambda^2$. At the stated wavelength this is $D=-731$ ps/(nm\,km), with the same relative error as $\beta_2$.

\subsection{How the errors carry through}

The estimates in Eq.~\eqref{eq:fit} are linear in the readings. The variance of a weighted sum of independent readings is the sum of their variances times the squared weights. This gives
\begin{equation}
 \sigma_b^2=\frac{\sigma_\varphi^2}{S},\qquad
 \sigma_r^2=\frac{\sigma_W^2}{w^2Q}.
 \label{eq:sig}
\end{equation}
Let $\varepsilon_b=\sigma_b/b$ and $\varepsilon_r=\sigma_r/r$. Their values are 1.27\% and 0.596\%. To first order, Eq.~\eqref{eq:invert} gives
\begin{equation}
 \frac{\delta\gamma}{\gamma}=\frac{\delta b}{b}-\frac{\delta s}{s},\qquad
 \frac{\delta\beta_2}{\beta_2}=\frac{\delta b}{b}+2\frac{\delta r}{r}.
\end{equation}
The errors of $b$, $r$ and $s$ are independent, since they stem from separate readings and from the power scale. Squaring and averaging therefore gives
\begin{equation}
 \varepsilon_\gamma^2=\varepsilon_b^2+\varepsilon_s^2,\qquad
 \varepsilon_\beta^2=\varepsilon_b^2+4\varepsilon_r^2,
 \label{eq:eps}
\end{equation}
while the mean product of the two relative errors is $\varepsilon_b^2$. The results with standard errors are
\begin{align}
 \gamma&=(2.50\pm0.13)\ \mathrm{W^{-1}\,m^{-1}},\\
 \beta_2&=(0.280\pm0.005)\ \mathrm{ps^2/m}.
\end{align}
The relative errors are 5.16\% and 1.74\%. The power scale contributes most of the first and nothing to the second. The correlation coefficient is $\varepsilon_b^2/(\varepsilon_\gamma\varepsilon_\beta)=0.18$. It is positive because a slope read too steep raises both parameters.

\subsection{Light left at the centre of the dip}

The data do not prove that the dips are completely black. To bound the effect, let $c_g$ be a real number with $|c_g|<1$, and let $B=\sqrt{1-c_g^2}$. For $\beta_2>0$ and $P_0=\beta_2/(\gamma T_0^2)$, consider
\begin{equation}
 A=\sqrt{P_0}\,(B\tanh\Theta+ic_g)\,e^{i\gamma P_0z},\qquad
 \Theta=B\left(\frac{T}{T_0}+\frac{c_gz}{L_D}\right).
 \label{eq:grey}
\end{equation}
Its power is $|A|^2=P_0(1-B^2\mathrm{sech}^2\Theta)$. After insertion into Eq.~\eqref{eq:nls} and division by $\gamma P_0^{3/2}e^{i\gamma P_0z}$, the phase factor contributes $-(B\tanh\Theta+ic_g)$. The motion of the dip contributes $iB^2c_g\,\mathrm{sech}^2\Theta$, and dispersion contributes $B^3\tanh\Theta\,\mathrm{sech}^2\Theta$. The Kerr term is $(1-B^2\mathrm{sech}^2\Theta)(B\tanh\Theta+ic_g)$. The four contributions add to zero, so Eq.~\eqref{eq:grey} is a solution. It reduces to the black pulse for $c_g=0$.

The power left at the centre is the fraction $c_g^2$ of the background, and the width at half depth is $wT_0/B$. Far from the dip, the factor multiplying the exponential is the same at entry and exit. The phase gained by the background is thus still $\gamma P_0L$, and the estimate of $\gamma$ is unaffected.

The widths, however, are larger by factors $1/B_j$, each between 1 and $1/\sqrt{1-m}$. The estimate of $r$ is a sum of the $W_j$ with positive weights, so it is too large by a factor in the same interval. Apart from the reading errors, the true dispersion $\beta_2^{\rm true}$ and the estimate $\beta_2$ therefore satisfy
\begin{equation}
 (1-m)\,\beta_2\le\beta_2^{\rm true}\le\beta_2 .
\end{equation}
This one-sided shift of at most 1\% is smaller than the standard error of 1.74\%.

\subsection{Predicting a bright pulse}

Consider a second model waveguide with the same $\gamma$ and $L$ but with dispersion $-\beta_2$. A bright soliton with $T_0=120$ fs in it has, by Eqs.~\eqref{eq:bright} and \eqref{eq:energy}, a peak power of 7.80 W and an energy of 1.87 pJ. It gains a phase of 2.43 rad over the length of the guide.

The energy depends on the ratio $\beta_2/\gamma=sr^2$, in which the slope $b$ has cancelled. Its relative error is therefore
\begin{equation}
 \varepsilon_E=\sqrt{4\varepsilon_r^2+\varepsilon_s^2},
\end{equation}
or 5.14\%. Combining $\varepsilon_\gamma$ and $\varepsilon_\beta$ as if they were independent would give 5.44\%, which counts the slope error twice although it cancels. The phase is $\gamma P_0L/2=|\beta_2|L/(2T_0^2)$. It depends on $\beta_2$ alone among the inferred parameters, so it carries the relative error $\varepsilon_\beta$ and is independent of the power scale.

\subsection{Choosing a sixth reading}

Equations~\eqref{eq:sig} and \eqref{eq:eps} also show where one more reading reduces the error of $\beta_2$ most. Adding a reading at power $P_*$ to $N$ existing ones changes the two sums to
\begin{equation}
 S'=S+\frac{N}{N+1}(P_*-\bar P)^2,\qquad Q'=Q+\frac1{P_*}.
\end{equation}
The first sum depends on the distance from the mean power, whatever its sign. The second grows more for a lower power. Of two candidates equally far from $\bar P$, the lower one therefore gives the smaller error.

For the present set, 2 W and 14 W are equally far from the mean. With $b$, $r$ and the reading errors unchanged, a sixth reading lowers $\varepsilon_\beta$ from 1.74\% to 1.33\% at the lower power and to 1.49\% at the higher one. The dip to be prepared at the lower power has a width of $wr/\sqrt{P_*}=418$ fs.